# Separating Even and Odd Spin in Full CI by Transposition

## Problem

A system of \(N=2n\) electrons with spin projection \(M_S=0\) is treated by full configuration interaction (CI) in \(m\) orthonormal real orbitals, the same for both spins. The Hamiltonian is spin-free. Let \(a\) and \(b\) be strings, that is, sets of \(n\) occupied orbitals in ascending order. With \(A_a^\dagger\) and \(B_b^\dagger\) the ordered products of alpha and beta creators, the determinants and the wave function are

\[
|a,b\rangle=A_a^\dagger B_b^\dagger|\mathrm{vac}\rangle,\qquad
\Psi=\sum_{ab}C(a,b)\,|a,b\rangle .
\]

There are \(D=\binom mn\) strings, so \(C\) is a \(D\times D\) matrix, taken real.

1. Show that a state of spin \(S\) has \(C(a,b)=(-1)^S C(b,a)\). How does the relation change if the creators are interleaved as \(1\alpha,1\beta,2\alpha,2\beta,\dots\)?
2. Which spins does a symmetric or an antisymmetric \(C\) contain, and how large are the two spaces?
3. Write the product \(\sigma=HC\) in matrix form and use the symmetry to reduce its cost.
4. Find a packed storage of \(C\) that preserves dot products.
5. For a linear chain of six hydrogen atoms with spacing 2 bohr in the STO-3G basis, count the states and operations, and interpret the computed spectrum.

## Solution

### 1. The transposition symmetry

Consider the spin rotation \(U=e^{-i\pi S_x}\), where

\[
S_x=\tfrac12\sum_p\left(a_{p\alpha}^\dagger a_{p\beta}+a_{p\beta}^\dagger a_{p\alpha}\right).
\]

The commutators \([S_x,a_{p\alpha}^\dagger]=\frac12a_{p\beta}^\dagger\) and \([S_x,a_{p\beta}^\dagger]=\frac12a_{p\alpha}^\dagger\) show that \(c_\pm^\dagger=a_{p\alpha}^\dagger\pm a_{p\beta}^\dagger\) obey \([S_x,c_\pm^\dagger]=\pm\frac12c_\pm^\dagger\). Hence \(Uc_\pm^\dagger U^{-1}=e^{\mp i\pi/2}c_\pm^\dagger=\mp i\,c_\pm^\dagger\), and

\[
Ua_{p\alpha}^\dagger U^{-1}=\tfrac12(-ic_+^\dagger+ic_-^\dagger)=-ia_{p\beta}^\dagger,
\qquad
Ua_{p\beta}^\dagger U^{-1}=\tfrac12(-ic_+^\dagger-ic_-^\dagger)=-ia_{p\alpha}^\dagger .
\]

The vacuum is unchanged by \(U\). A determinant contains \(2n\) creators, so

\[
U|a,b\rangle=(-i)^{2n}B_a^\dagger A_b^\dagger|\mathrm{vac}\rangle
=(-1)^n(-1)^{n^2}A_b^\dagger B_a^\dagger|\mathrm{vac}\rangle=|b,a\rangle .
\]

The factor \((-1)^{n^2}\) comes from moving \(n\) creators past \(n\) others. The total sign is \(+1\) because \(n+n^2=n(n+1)\) is even. The result therefore holds for even and odd \(n\).

Next we need the action of \(U\) on a state \(|S,0\rangle\). The matrix of \(S_x\) within a spin multiplet is fixed by the angular-momentum algebra, so the action depends on \(S\) alone and may be found in any convenient model. Take \(2S\) distinguishable spins one-half. Lowering the all-up state, which has spin \(S\), exactly \(S\) times gives \(|S,0\rangle\) as the equal-weight sum of all arrangements with \(S\) spins up and \(S\) down. For each spin,

\[
e^{-i\pi\sigma_x/2}=\cos\tfrac\pi2-i\sigma_x\sin\tfrac\pi2=-i\sigma_x .
\]

Flipping all spins permutes the arrangements and leaves their sum unchanged. What remains is the phase \((-i)^{2S}=(-1)^S\), so \(U|S,0\rangle=(-1)^S|S,0\rangle\).

Applying \(U\) to the CI expansion and exchanging the summation labels gives

\[
U\Psi=\sum_{ab}C(a,b)|b,a\rangle=\sum_{ab}C(b,a)|a,b\rangle=(-1)^S\sum_{ab}C(a,b)|a,b\rangle .
\]

Comparison of coefficients, and multiplication by \((-1)^S\), yields

\[
\boxed{C(a,b)=(-1)^S\,C(b,a)} .
\]

For two electrons this is the familiar pairing of a symmetric spatial function with the singlet and an antisymmetric one with the triplet.

**Interleaved creators.** To reach this order from the alpha-first order, a beta creator in orbital \(j\in b\) must pass an alpha creator in orbital \(i\in a\) whenever \(j<i\). Let \(\eta(a,b)\) be the resulting sign; the new coefficients are \(C'(a,b)=\eta(a,b)C(a,b)\). For \(\eta(b,a)\), the pairs counted are those with \(i<j\). Together the two signs count all \(n^2\) pairs except the \(|a\cap b|\) pairs with \(i=j\), so

\[
\eta(a,b)\eta(b,a)=(-1)^{n^2-|a\cap b|}=(-1)^k,\qquad k=n-|a\cap b|,
\]

because \(n^2\) and \(n\) have the same parity. Therefore \(C'(a,b)=(-1)^{S+k}C'(b,a)\). Here \(k\) is the number of orbitals occupied by an alpha electron alone.

### 2. What the symmetry separates

Any \(M_S=0\) state is a sum of components \(\Psi_S\) of definite spin, and \(U\Psi=\sum_S(-1)^S\Psi_S\). If \(C^T=C\), then \(U\Psi=\Psi\), which forces all odd-\(S\) components to vanish. If \(C^T=-C\), all even-\(S\) components vanish. Thus

\[
C_\pm=\tfrac12(C\pm C^T)
\]

are the even-spin and odd-spin parts of any \(C\). Counting independent elements gives

\[
d_+=\frac{D(D+1)}2,\qquad d_-=\frac{D(D-1)}2 .
\]

The separation is by the parity of \(S\): singlets and quintets remain together, as do triplets and septets.

A spin-free \(H\) commutes with \(U\) and does not couple the two spaces. If an even-spin and an odd-spin level coincide, an eigensolver may return a mixture with no transposition symmetry. Its nonzero parts \(C_+\) and \(C_-\) are then separately eigenvectors.

### 3. The product \(HC\) at reduced cost

Let \(E_{pq}^\alpha=a_{p\alpha}^\dagger a_{q\alpha}\), similarly for beta, and \(E_{pq}=E_{pq}^\alpha+E_{pq}^\beta\). With one-electron integrals \(h_{pq}\) and two-electron integrals \((pq|rs)\), the electronic Hamiltonian is

\[
H=\sum_{pq}h_{pq}E_{pq}+\frac12\sum_{pqrs}(pq|rs)\left(E_{pq}E_{rs}-\delta_{qr}E_{ps}\right).
\]

The \(\delta_{qr}\) term is a one-electron operator. Absorbing it, with its indices renamed, gives

\[
H=\sum_{pq}k_{pq}E_{pq}+\frac12\sum_{pqrs}(pq|rs)E_{pq}E_{rs},\qquad
k_{pq}=h_{pq}-\frac12\sum_r(pr|rq).
\]

Let \(A_{pq}\) be the \(D\times D\) matrix of \(a_p^\dagger a_q\) between strings. An alpha excitation changes the row label, \(C\to A_{pq}C\). A beta excitation changes the column label, \(C\to CA_{pq}^T\); its two operators pass the alpha creators without a net sign. For two successive beta excitations, \(E_{pq}^\beta E_{rs}^\beta\) gives \(CA_{rs}^TA_{pq}^T=C(A_{pq}A_{rs})^T\).

Collect the same-spin terms in

\[
F=\sum_{pq}k_{pq}A_{pq}+\frac12\sum_{pqrs}(pq|rs)A_{pq}A_{rs}.
\]

This matrix is symmetric: \(A_{pq}^T=A_{qp}\), \(k_{pq}=k_{qp}\), and \((A_{pq}A_{rs})^T=A_{sr}A_{qp}\) carries the equal integral \((sr|qp)=(pq|rs)\). The two mixed products, alpha–beta and beta–alpha, contribute equally because the operators commute and \((pq|rs)=(rs|pq)\). They cancel the factor \(\frac12\). Hence

\[
\sigma=FC+CF+\sum_{PR}g_{PR}M_{PR},\qquad M_{PR}=A_PCA_R^T,
\]

where \(P=(pq)\), \(R=(rs)\) and \(g_{PR}=(pq|rs)=g_{RP}\).

Now let \(C^T=\varepsilon C\), with \(\varepsilon=+1\) for even \(S\) and \(-1\) for odd \(S\). Since \((FC)^T=C^TF=\varepsilon CF\) and \(\varepsilon^2=1\),

\[
CF=\varepsilon(FC)^T .
\]

For the mixed terms,

\[
M_{PR}^T=A_RC^TA_P^T=\varepsilon M_{RP}
\quad\Longrightarrow\quad M_{RP}=\varepsilon M_{PR}^T .
\]

Number the pairs in any fixed order. The terms with \(P<R\) become, after exchanging labels, \(\sum_{P>R}g_{PR}M_{RP}=\varepsilon\sum_{P>R}g_{PR}M_{PR}^T\). A diagonal term obeys \(M_{PP}=\frac12M_{PP}+\frac\varepsilon2M_{PP}^T\). Consequently

\[
\boxed{\sigma=X+\varepsilon X^T},\qquad
X=FC+\sum_{P>R}g_{PR}M_{PR}+\frac12\sum_Pg_{PP}M_{PP}.
\]

The result satisfies \(\sigma^T=\varepsilon\sigma\), so an iterative solver started in one block stays there, provided its other steps also commute with transposition. Linear combinations do. So does division by \(H_{ab,ab}-E\), because \(U|a,b\rangle=|b,a\rangle\) and \(UH=HU\) give \(H_{ab,ab}=H_{ba,ba}\). A preconditioner without this property takes the vectors out of the block, where the halved product no longer equals \(HC\). The input must have the stated symmetry; a general \(C\) has to be split into \(C_+\) and \(C_-\) first.

The derivation also uses equal orbitals and integrals for the two spins. If they differ, the same-spin matrices \(F_\alpha\) and \(F_\beta\) differ in general, and \(CF_\beta\) is no longer obtained by transposing \(F_\alpha C\).

**Cost.** With \(F\) stored as a dense matrix, the same-spin work falls from \(2D^3\) to \(D^3\) multiply-adds. Let \(\nu_P\) be the number of nonzero elements of \(A_P\). Each row and each column of \(A_P\) has at most one, so \(M_{PR}\) takes \(\nu_P\nu_R\) updates. The mixed work changes as

\[
\Big(\sum_P\nu_P\Big)^2\longrightarrow
\frac12\left[\Big(\sum_P\nu_P\Big)^2+\sum_P\nu_P^2\right].
\]

The excess over one half of the full count is \(\frac12\sum_P\nu_P^2\). It arises because this count evaluates each diagonal term \(M_{PP}\) in full. That is not required. Since \(M_{PP}^T=\varepsilon M_{PP}\), the term \(\frac12M_{PP}\) in \(X\) may be replaced by one triangle of \(M_{PP}\) with its diagonal halved. This takes \(\nu_P(\nu_P+\varepsilon)/2\) updates instead of \(\nu_P^2\), and the mixed work becomes \(\frac12\left[\left(\sum_P\nu_P\right)^2+\varepsilon\sum_P\nu_P\right]\). The final transposed sum takes another \(D^2\) additions if all elements are formed, or \(d_\pm\) if only one triangle is. The counts in Section 5 refer to the simpler evaluation, with full \(M_{PP}\) and a full transposed sum.

### 4. Packed storage

For two matrices \(C,C'\) of the same symmetry, the elements \((a,b)\) and \((b,a)\) contribute equally to the dot product:

\[
\sum_{ab}C(a,b)C'(a,b)=\sum_aC(a,a)C'(a,a)+2\sum_{a<b}C(a,b)C'(a,b).
\]

Store \(v_{ab}=\sqrt2\,C(a,b)\) for \(a<b\), and for \(\varepsilon=+1\) also \(v_{aa}=C(a,a)\). For \(\varepsilon=-1\) the diagonal is zero and is omitted. Then \(v\cdot v'\) equals the full dot product. If \(\sigma\) is packed in the same way, the packed Hamiltonian remains a symmetric matrix and a standard symmetric eigensolver applies.

### 5. The hydrogen chain

The six atomic orbitals are symmetrically orthogonalized and used for both spins. Here \(m=6\), \(n=3\), \(D=\binom63=20\), and there are \(20^2=400\) determinants. The blocks have dimensions

\[
d_+=\frac{20\cdot21}2=210,\qquad d_-=\frac{20\cdot19}2=190 .
\]

Diagonalizing \(S^2\) independently gives the following counts. Energies include the nuclear repulsion.

| \(S\) | States | Lowest energy (hartree) |
|---|---:|---:|
| 0 | 175 | −3.217699 |
| 1 | 189 | −3.065069 |
| 2 | 35 | −2.593232 |
| 3 | 1 | −1.868726 |

Indeed \(175+35=210\) and \(189+1=190\). The singlet–triplet gap at this fixed geometry is

\[
-3.065069-(-3.217699)=0.152630\ \text{hartree}\approx4.15\ \text{eV}.
\]

This is the full-CI value in a minimal basis, not an estimate of the basis-set limit. The gap depends strongly on the basis: at the same geometry, full CI in the 6-31G basis gives about 3.3 eV, nearly 0.9 eV lower.

The symmetry is visible in the two determinants with alternating spins. For the lowest singlet, \(C(135,246)\) and \(C(246,135)\) are both \(0.2190\); for the lowest triplet they are \(0.2914\) and \(-0.2914\). The lowest quintet again has equal values, \(0.2964\). The septet has \(\pm0.2236\). In that state every orbital is singly occupied and the \(\binom63=20\) spin arrangements have equal weight, so the magnitude is \(1/\sqrt{20}=0.2236\).

The three lowest roots of the even block are singlets, but the fifth is a quintet. A calculation of several roots must therefore still identify the spin, for instance from \(\langle S^2\rangle=S(S+1)\), which is 0 for a singlet and 6 for a quintet.

For the operation count, \(A_{pp}\) requires orbital \(p\) to be occupied, which leaves \(\binom52=10\) strings. For \(p\ne q\), orbital \(q\) is occupied and \(p\) empty, which leaves \(\binom42=6\). Thus

\[
\sum_P\nu_P=6\cdot10+30\cdot6=240,\qquad
\sum_P\nu_P^2=6\cdot10^2+30\cdot6^2=1680 .
\]

The mixed work falls from \(240^2=57600\) to \((57600+1680)/2=29640\) multiply-adds. The same-spin work falls from \(2\cdot20^3=16000\) to \(8000\). In total,

\[
\frac{29640+8000}{57600+16000}=\frac{37640}{73600}=0.511,
\]

with 400 further additions for the transposed sum. This ratio compares arithmetic counts, not measured times.

Finally, rotate orbitals 1 and 2 by 0.3 rad for beta spin alone. The singlet is the same physical state, but its coefficient matrix is now expressed in different row and column bases. The norm of \(C-C^T\) rises from zero to 0.33, compared with a norm of 1 for \(C\). The state has kept its spin; the matrix has lost the symmetry on which the saving depends.

The numerical check checks the symmetry and the halved product against operators built directly from fermion creation and annihilation.

## Values computed for the example and the checks

```
Linear H6 chain, STO-3G, full CI
spacing = 2.0 bohr; orbitals m = 6; n = 3 per spin
nuclear repulsion = 4.350000 hartree
strings D = 20; determinants D^2 = 400
packed dimension, even S = 210
packed dimension, odd S = 190
S = 0: number of M_S=0 states = 175, lowest energy = -3.217699 hartree
S = 1: number of M_S=0 states = 189, lowest energy = -3.065069 hartree
S = 2: number of M_S=0 states = 35, lowest energy = -2.593232 hartree
S = 3: number of M_S=0 states = 1, lowest energy = -1.868726 hartree
Coefficients of alternating determinants, lowest state of each S
(sites numbered 1 to 6, alpha string first)
S = 0: C(135,246) = +0.218989, C(246,135) = +0.218989
S = 1: C(135,246) = +0.291365, C(246,135) = -0.291365
S = 2: C(135,246) = +0.296427, C(246,135) = +0.296427
S = 3: C(135,246) = +0.223607, C(246,135) = -0.223607
even block root 1: E = -3.217699 hartree, <S^2> = 0.0000
even block root 2: E = -2.869412 hartree, <S^2> = 0.0000
even block root 3: E = -2.791844 hartree, <S^2> = 0.0000
odd block root 1: E = -3.065069 hartree, <S^2> = 2.0000
odd block root 2: E = -2.906365 hartree, <S^2> = 2.0000
odd block root 3: E = -2.798765 hartree, <S^2> = 2.0000
position of lowest quintet in even block = 5
triplet minus singlet = 0.152630 hartree = 4.1533 eV
same-spin multiply-adds: full = 16000, halved = 8000
nonzeros of A_pp = 10, of A_pq (p != q) = 6
sum of nonzeros = 240, sum of their squares = 1680
mixed-spin multiply-adds: full = 57600, halved = 29640
total multiply-adds: full = 73600, halved = 37640
ratio halved/full = 0.5114
extra additions for the final transpose sum = 400
largest error, rotation = transposition: 5.6e-17
largest error, spin parity, both orderings: 1.7e-15
largest error, halved product: 8.9e-15 hartree
error if C has no symmetry: 12.584 hartree
beta-only rotation of orbitals 1,2 by 0.3 rad:
norm of C - C^T for the singlet = 0.3284
```
